# Feynman-gauge ladder error in atoms and its repair by crossed diagrams, part 1

(Sections cited here and not found follow in the second part.)

**Question.** Two charges $\mp e$ with masses $m_1,m_2$ form a weakly bound atom. The bound-state energy does not depend on the gauge when the whole kernel is kept, but a truncated kernel need not share this property. If the kernel is cut down to one photon in Feynman gauge, with its retardation, at what order in $\alpha$ does the ground-state energy go wrong, which diagrams repair it, and why is Coulomb gauge free of the problem?

**Answer.**

## Conventions and the mechanism

Units are $\hbar=c=1$, $e^2=4\pi\alpha$. The reduced mass is $\mu$, $\mathbf r=\mathbf r_1-\mathbf r_2$, and
$$H=H_0-U,\qquad H_0=\frac{p_1^2}{2m_1}+\frac{p_2^2}{2m_2},\qquad U=\frac{\alpha}{r}.$$
The state $\psi$ is the 1S state at rest, $E=-\mu\alpha^2/2$, and $T=H_0-E$, so that $T\psi=U\psi$ and $\langle U\rangle=\mu\alpha^2$. The charges move with speed $v\sim\alpha$. Spin, magnetic forces and annihilation carry at least a factor $v^2$ relative to the Coulomb energy $\mu\alpha^2$ and start at $\alpha^4$, so at order $\alpha^3$ each charge couples through its density alone. Graphs in which a photon is emitted and absorbed by the same particle form a separate set and are left out. Shifts are measured in
$$u=\frac{2\mu\alpha^3}{\pi},\qquad L=\ln\frac1\alpha .$$

The atom has two scales: the momentum $\mu\alpha$, the inverse size, and the energy $\mu\alpha^2$, the inverse orbital time. In Feynman gauge the field $A^0$ that carries the Coulomb force propagates at the speed of light, so a quantum of wave number $k$ is in flight for a time $1/k$. During that time the two charges go on attracting each other. Draw the photon from time $t_1$ on line 1 to a later time $t_2$ on line 2, and a short rung at a time between. On line 1 the rung comes after the photon's vertex and on line 2 before it, so the two lines cross. A ladder therefore omits every rung that is short compared with the flight and lies inside it (uncrossed overlaps of rungs of comparable duration survive and are treated below), so it largely switches the binding force off while a photon is in flight, and the error this makes is what has to be computed.

## One retarded exchange

The Feynman-gauge propagator is $-ig^{\mu\nu}/(k^2+i0)$. Its $00$ component is minus the propagator of a massless scalar, so second-order perturbation theory for $A^0$ exchange is that of a scalar quantum with weight $d^3k/[(2\pi)^32k]$ and an extra sign $-1$. With $e_1e_2=-4\pi\alpha$, vertices $A=e^{i\mathbf k\cdot\mathbf r_1}$, $B=e^{-i\mathbf k\cdot\mathbf r_2}$, and the denominator $1/(E-k-H_{\rm int})=-G$,
$$\Delta E=-4\pi\alpha\int\!\frac{d^3k}{(2\pi)^3\,2k}\,\langle AGB+BGA\rangle,\qquad G=\frac{1}{k+H_{\rm int}-E}.\tag{1}$$
The two terms are emission by particle 2 and by particle 1 (with $\mathbf k\to-\mathbf k$ in the second), and $H_{\rm int}$ governs the pair during the flight, recoil included. Setting $G\to1/k$ gives $-4\pi\alpha\int d^3k\,\langle e^{i\mathbf k\cdot\mathbf r}\rangle/[(2\pi)^3k^2]=-\langle U\rangle$, the Coulomb attraction already in $H$. The rest is a perturbation, taken to first order.

In the ladder $H_{\rm int}=H_0$ and $G=G_0=1/(k+T)$. With $1/k-G_0=T/[k(k+T)]$ and $4\pi\alpha\cdot4\pi k^2/[(2\pi)^32k^2]=\alpha/\pi$,
$$\Delta E_1=\frac{\alpha}{\pi}\int_0^\infty\!dk\,\overline{\Big\langle A\frac{T}{k+T}B+B\frac{T}{k+T}A\Big\rangle},\tag{2}$$
the bar being the average over directions of $\mathbf k$. Cut the integral at $\Lambda$ with $\mu\alpha^2\ll\Lambda\ll\mu\alpha$.

*Hard photons, $k>\Lambda$.* For $k$ up to $\mu\alpha$, $T\sim\mu\alpha^2\ll k$ and $T/(k+T)\to T/k$. Expand $[A,[H,B]]=AHB-ABH-HBA+BHA$ and take the expectation value in the eigenstate $\psi$:
$$\langle A(H-E)B+B(H-E)A\rangle=\langle[A,[H,B]]\rangle=0.\tag{3}$$
It vanishes because $[H,B]=[p_2^2/2m_2,B]$ contains only variables of particle 2, which commute with $A$. With the full $H$ in flight the first retardation term would thus be absent. Since $T=H-E+U$, the ladder has instead $\langle ATB+BTA\rangle=2\langle Ue^{i\mathbf k\cdot\mathbf r}\rangle$. In atomic units ($r$ in $1/\mu\alpha$, $k_h=k/\mu\alpha$), with radial density $4r^2e^{-2r}$ and $j_0(x)=\sin x/x$,
$$\frac{\langle Uj_0(kr)\rangle}{\mu\alpha^2}=\frac{4}{k_h}\int_0^\infty\! e^{-2r}\sin(k_hr)\,dr=\frac{4}{4+k_h^2},$$
$$\Delta E_1^{\rm hard}=u\int_{\Lambda_h}^\infty\frac{dk_h}{k_h}\frac{4}{4+k_h^2}=\frac u2\ln\frac{4+\Lambda_h^2}{\Lambda_h^2}\to u\,(\ln2-\ln\Lambda_h),\qquad\Lambda_h=\frac{\Lambda}{\mu\alpha}.\tag{4}$$
The integrand $dk/k$ for $k\ll\mu\alpha$ is the source of the logarithm, and the form factor shuts it off at the inverse atomic size. Doing the $k$ integral first gives $\int_x^\infty j_0(t)\,dt/t=j_0(x)-\mathrm{Ci}(x)\to1-\gamma_E-\ln x$; the program averages this form over $U$ and tests that the constant, 0.693147, is $\ln2$.

*Soft photons, $k<\Lambda$.* Now $kr\ll1$, so $A,B\to1$, and the recoil terms in $T$, of size $vk$, are negligible beside $k$. Measure $k$ and $T$ in $\mu\alpha^2$, so that $T=(p^2+1)/2$, and put $\kappa^2=1+2k$. The function $G_0\psi$ has a radial function $\chi$ obeying $-\tfrac12\chi''+\tfrac12\kappa^2\chi=2re^{-r}$. For the trial form $(c_1r+c_0)e^{-r}$ the left side is $[k(c_1r+c_0)+c_1]e^{-r}$, which requires $c_1=2/k$ and $c_0=-2/k^2$. Adding the decaying homogeneous solution to make $\chi(0)=0$,
$$\chi=\frac2k\,re^{-r}-\frac{2}{k^2}\left(e^{-r}-e^{-\kappa r}\right).\tag{5}$$
Then $F_0\equiv\langle G_0\rangle=\int2re^{-r}\chi\,dr=\frac1k-\frac4{k^2}\big[\frac14-\frac1{(1+\kappa)^2}\big]$, and with $k=(\kappa-1)(\kappa+1)/2$,
$$\Big\langle\frac{T}{k+T}\Big\rangle=1-kF_0=\frac{(\kappa-1)(\kappa+3)}{k(1+\kappa)^2}=\frac{2(\kappa+3)}{(\kappa+1)^3}.$$
Use $dk=\kappa\,d\kappa$ and $y=\kappa+1$, so the integrand is $2(y-1)(y+2)/y^3=2/y+2/y^2-4/y^3$. Integrating from $y=2$ to $y\simeq K$, where $K^2/2=\Lambda_s=\Lambda/\mu\alpha^2\gg1$, gives $2\ln K-2\ln2+1-\tfrac12$. With $2\ln K=\ln\Lambda_s+\ln2$,
$$\Delta E_1^{\rm soft}=u\left(\ln\Lambda_s+\tfrac12-\ln2\right).\tag{6}$$
The program finds $-0.193145$ for this constant from a different expansion, given below, and tests it against $\tfrac12-\ln2$ to $10^{-5}$.

Since $\ln\Lambda_s-\ln\Lambda_h=L$, the cut drops out:
$$\Delta E_1=u\left(L+\tfrac12\right).\tag{7}$$
The shift is positive, because the pair loses its attraction during the flight, and it depends on the masses only through $\mu$. For level $n$ the coefficient of the logarithm is $(2\alpha/\pi)\langle U\rangle=u/n^2$.

Equation (2) can be evaluated with no cut and no expansion. In momentum space particle 1 keeps $\mathbf p$ while particle 2 has already gone to $-\mathbf p'$, with $k=|\mathbf p-\mathbf p'|$. In atomic units $T/(k+T)=\alpha t/(k+\alpha t)$, $t=\tfrac12\big(\tfrac{\mu}{m_1}p^2+\tfrac{\mu}{m_2}p'^2+1\big)$ and $\psi(p)=8\sqrt\pi/(1+p^2)^2$. The two orderings are equal after $p\leftrightarrow p'$. With $|d\cos\theta|=k\,dk/pp'$ the angular integral is $\int dk\,\alpha t/[k(k+\alpha t)]=\ln[k/(k+\alpha t)]$, and the prefactor is $4\pi\cdot8\pi^2\cdot64\pi/(2\pi)^6=32/\pi^2$:
$$\frac{\Delta E_1}{\mu\alpha^2}=\frac{32}{\pi^2}\iint\!\frac{pp'\,dp\,dp'}{(1+p^2)^2(1+p'^2)^2}\ln\frac{1+\alpha t/|p-p'|}{1+\alpha t/(p+p')}.$$
At $\alpha=10^{-4}$ quadrature gives $9.71038\,u$ for $\mu/m_1=0.5$ and $9.71034\,u$ for $\mu/m_1=0.001$, against $9.71034\,u$ from (7). At $\alpha=10^{-3}$ it gives $7.40815\,u$ and $7.40777\,u$ against $7.40776\,u$. All four are tested to $2\alpha\,u$, the order of the dropped term $T^2/k^2$.

## Two photons in flight: stretched and crossed boxes

The covariant ladder holds more than (7), since two rungs may overlap in time without crossing. Take two photons $a,b$, both hard, so that $T$ can be dropped from the denominators. Each photon brings $+4\pi\alpha/2\omega$ and a phase $e^{i\mathbf k\cdot\mathbf r}$, each of the three intermediate states brings $-1/(\text{photon energy in flight})$, and a factor $\tfrac12$ undoes the labelling. Of the 24 time orderings of the four vertices, those with no photon-free intermediate state are new; the others are iterations of (1). The new ones have two emissions first. The choices are which photon is emitted first (call it $f$, the other $s$), the emitting line of each, and which is absorbed first: $2^4=16$ orderings. If $f$ is absorbed first the denominators give $1/[\omega_a\omega_b(\omega_a+\omega_b)]$ (8 orderings); otherwise $1/[\omega_f^2(\omega_a+\omega_b)]$ (4 for each choice of $f$). The sum is
$$\frac{1}{\omega_a+\omega_b}\left[\frac{8}{\omega_a\omega_b}+\frac4{\omega_a^2}+\frac4{\omega_b^2}\right]=\frac{4(\omega_a+\omega_b)}{\omega_a^2\omega_b^2}=\frac{4}{\omega_a^2\omega_b}+\frac4{\omega_a\omega_b^2}.$$
The last two terms are equal after relabelling, so the total two-photon potential is
$$-(4\pi\alpha)^2\!\iint\!\frac{d^3k_a\,d^3k_b}{(2\pi)^6}\frac{e^{i(\mathbf k_a+\mathbf k_b)\cdot\mathbf r}}{\omega_a^3\,\omega_b^2}=-\frac{2\alpha}{\pi}\,U\!\int\!\frac{dk}{k}\,j_0(kr).\tag{8}$$
This is one photon in flight with one instantaneous Coulomb interaction inserted, and its expectation value is the negative of (4).

An ordering is uncrossed when the photons appear in the same order on both lines. If they are emitted from different lines, each line has an emission followed by an absorption of the other photon: the order is $f,s$ on one line and $s,f$ on the other, which is crossed. If they are emitted from the same line the order there is $f,s$, and it is matched on the other line only if $f$ is absorbed first. That leaves 4 uncrossed orderings, the stretched boxes, summing to $4/[\omega_a\omega_b(\omega_a+\omega_b)]$. The program tests both sums by enumeration. The stretched potential is
$$V_s=-\frac12\Big(\frac{2\alpha}{\pi}\Big)^2\iint\! dk_a\,dk_b\,\frac{j_0(k_ar)j_0(k_br)}{k_a+k_b}=-\frac{2\alpha^2}{\pi^2r}\int_0^\infty\!\operatorname{arccot}^2\tau\,d\tau .$$
The second form uses $1/(x+y)=\int_0^\infty e^{-\tau(x+y)}d\tau$ and $\int_0^\infty j_0(x)e^{-\tau x}dx=\operatorname{arccot}\tau$, which holds because both sides have derivative $-1/(1+\tau^2)$ and vanish at infinity. With $\tau=\cot\theta$, two integrations by parts give $\int_0^{\pi/2}\theta^2d\theta/\sin^2\theta=2\int\theta\cot\theta\,d\theta=-2J$, where $J=\int_0^{\pi/2}\ln\sin\theta\,d\theta$. The same integral of $\ln\cos\theta$ equals $J$, so $2J=\int\ln(\tfrac12\sin2\theta)\,d\theta=J-\tfrac\pi2\ln2$ and $J=-\tfrac\pi2\ln2$. Hence $V_s=-(2\ln2/\pi)\alpha^2/r$ and $\langle V_s\rangle=-u\ln2$. The integral converges at small $k_a$, so the stretched box has no logarithm and no soft part. Uncrossed overlaps of three photons scale as $\alpha^3/r\sim\mu\alpha^4$. The ladder result is
$$\Delta E_{\rm ladder}=u\left[\ln\frac{1}{2\alpha}+\frac12\right].\tag{9}$$

## The same result from the covariant equation

For equal masses $m=1$ the ladder can be solved covariantly. For spinless charges the vertices $e(p+p')^\mu$ contract, to relative order $v^2$, to $g^2=(2m)^2e^2=16\pi\alpha$, which makes the ladder the Wick–Cutkosky equation. In the rest frame, with bound-state mass $M<2$, the constituent poles in the relative energy lie at $\pm M/2+\omega_p-i0$ and $\pm M/2-\omega_p+i0$ with $\omega_p\ge1>M/2$. They are in the fourth and second quadrants, as are the photon poles when both relative energies are turned together, so the contour rotates to the imaginary axis. The inverse propagators become $R\pm i\beta$ with $R=p^2+\varepsilon^2$, $\varepsilon^2=1-M^2/4$, $\beta=Mp_4$, and
$$(R^2+\beta^2)\Phi(p)=\frac{\lambda}{\pi^2}\int\!\frac{d^4q\,\Phi(q)}{(p-q)^2},\qquad\lambda=\frac{g^2}{16\pi^2}=\frac\alpha\pi .$$
Try $\Phi=\int_{-1}^1g(z)\,s^{-3}dz$ with $s=R+iz\beta$. Completing the square, $s=(p+\tfrac i2zM\hat e_4)^2+D$ with $D=\varepsilon^2+\eta^2z^2$, $\eta=M/2$.

Two identities are needed, and the program tests both symbolically. First, for $f=1/(\rho^2+D)$ in four dimensions, $\rho^{-3}(\rho^3f')'=-8f^2+8\rho^2f^3=-8Df^3$, and a constant shift of the argument gives $\nabla^2s^{-1}=-8Ds^{-3}$. Since $\nabla^2(p-q)^{-2}=-4\pi^2\delta^4(p-q)$ (the flux of $-2/\rho^3$ through the area $2\pi^2\rho^3$), the functions $\int d^4q\,s(q)^{-3}(p-q)^{-2}$ and $\pi^2/(2Ds)$ have the same Laplacian. Both are regular, because ${\rm Re}\,s>0$, and both decay, so they are equal. Second, $\beta^2(1-z^2)=\beta^2+(s-R)^2$ gives $(1-z^2)/s=[s-2R+(R^2+\beta^2)/s]/\beta^2$; since $s$ is linear in $z$ and $\partial_z^2s^{-1}=-2\beta^2s^{-3}$, it follows that $\partial_z^2[(1-z^2)/s]=-2(R^2+\beta^2)/s^3$. The left side of the equation is then $-\tfrac12\int g\,\partial_z^2[(1-z^2)/s]\,dz$, which is $-\tfrac12\int g''(1-z^2)/s\,dz$ if $g(\pm1)=0$, and the right side is $\tfrac\lambda2\int g/(Ds)\,dz$. Therefore
$$-(1-z^2)\,g''=\frac{\lambda g}{\varepsilon^2+\eta^2z^2},\qquad g(\pm1)=0.\tag{10}$$

For the even ground state set $g(0)=1$, $g'(0)=0$. By parts, $\int_0^1(1-z)g''dz=[(1-z)g'+g]_0^1=-1$, so exactly $1/\lambda=\int_0^1g\,dz/[(1+z)D]$. For small $\varepsilon$ put $\eta=1$, an error of relative order $\varepsilon^2$. Near $z=0$, $g''\simeq-\lambda/(\varepsilon^2+z^2)$ integrates to $g=1-(\lambda/\varepsilon)[z\arctan(z/\varepsilon)-\tfrac\varepsilon2\ln(1+z^2/\varepsilon^2)]$. For $z\gg\varepsilon$ the function is nearly straight and must reach zero at $z=1$, so $\lambda/\varepsilon=2/\pi$ at leading order. That is $\varepsilon=\alpha/2$ and a binding energy $E_b\simeq\varepsilon^2=\alpha^2/4$, the Bohr value, which confirms the sign and size of $\lambda$. Write $g=1-z+\delta$ with $\delta=\tfrac{2\varepsilon}{\pi}[x\operatorname{arccot}x+\tfrac12\ln(1+x^2)]$, $x=z/\varepsilon$. The straight part uses $\frac{1-z}{1+z}=1-2z+\frac{2z^2}{1+z}$:
$$\int_0^1\!\frac{dz}{\varepsilon^2+z^2}\Big[1-2z+\frac{2z^2}{1+z}\Big]\to\Big(\frac{\pi}{2\varepsilon}-1\Big)-2\ln\frac1\varepsilon+2\ln2 .$$
The part from $\delta$ converges at $z\sim\varepsilon$; with $x=\cot\theta$ it is $\tfrac2\pi\int_0^{\pi/2}(\theta\cot\theta-\ln\sin\theta)\,d\theta=\tfrac2\pi(-2J)=2\ln2$. The correction of order $\varepsilon L$ to the slope multiplies an integral of order $L$ and is dropped as $O(\alpha L^2)$. So
$$\frac\pi\alpha=\frac{\pi}{2\varepsilon}-1-2\ln\frac1{4\varepsilon},\qquad\varepsilon=\frac\alpha2\Big[1-\frac\alpha\pi\Big(1+2\ln\frac1{2\alpha}\Big)\Big],$$
and $E_b=\varepsilon^2=\frac{\alpha^2}4-\frac{\alpha^3}{\pi}\big(\ln\frac1{2\alpha}+\frac12\big)$. With $\mu=\tfrac12$, $u=\alpha^3/\pi$, this is (9).

The program solves (10) by shooting. The shift from the Bohr level is $6.69276\,u$, $9.01292\,u$ and $11.31907\,u$ at $\alpha=10^{-3},10^{-4},10^{-5}$, against $6.71461$, $9.01719$ and $11.31978$ from (9), tested within a tolerance of order $\alpha L^2$. The last two points give $1.0016$ for the coefficient of $L$.

The retarded Feynman-gauge ladder wrongly raises the ground state by $u[\ln(1/2\alpha)+\tfrac12]$, an error of order $\alpha^3\ln(1/\alpha)$, and the covariant equation for equal masses confirms this. It remains to show which crossed diagrams cancel the shift and why Coulomb gauge is free of it.
